**Surface-recombination lifetime of a cylindrical nanowire**

The slowest surface decay has lifetime τ_s = R²/(Dβ²), where β is the root below 2.405 of βJ₁(β) = hJ₀(β) and h = SR/D. Here R is the wire radius, D the diffusion coefficient and S the surface recombination velocity. The program asserts that this root agrees with the lowest eigenvalue of a finite-volume diffusion operator for nine values of h from 0.01 to 100; the largest relative difference is 2.0 × 10⁻⁶. It also asserts both limits, R/(2S) and R²/(5.783D), and the lower and upper bounds on the lifetime. A matrix-exponential evolution of a uniform start tests the late decay rate and the share of carriers in the slowest mode at three values of h. For a diamond nanowire with rough typical inputs (R = 200 nm, D = 10 cm²/s, S = 10⁵ cm/s) the output gives 105 ps, against 100 ps from the slow-surface formula. The program also sizes neglected effects, including bulk loss, wire ends, exciton formation and fixed surface charge.

## Verification by program

```python
"""Slowest surface-recombination decay in a cylindrical nanowire.

Result under test: 1/tau_s = D*beta^2/R^2, where beta is the root below
j = 2.405 of beta*J1(beta) = h*J0(beta), with h = S*R/D.
Limits: tau_s -> R/(2S) for small h, tau_s -> R^2/(j^2 D) for large h.
Bounds: R/(2S) + R^2/(8D) < tau_s < R/(2S) + R^2/(j^2 D).
R radius, D diffusion coefficient, S surface recombination velocity,
x = beta^2 = R^2/(D*tau_s) is the dimensionless decay rate.
The independent side is a finite-volume diffusion operator.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import i0, i1, j0, j1, jn_zeros

J_ZERO = jn_zeros(0, 1)[0]


def finite_volume(h, cells, angular=0, geometry=1):
    """Cell volumes, diagonal and link conductances on 0 < r < 1.

    geometry 1 is a cylinder, geometry 0 a slab of half-width 1.
    """
    edges = np.linspace(0.0, 1.0, cells + 1)
    width = 1.0 / cells
    centre = 0.5 * (edges[1:] + edges[:-1])
    volume = centre**geometry * width
    link = edges[1:-1]**geometry / width
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += h / (1.0 + 0.5 * h * width)
    diagonal += angular**2 * volume / centre**2
    return volume, diagonal, link


def numerical_rate(h, cells=400, angular=0, geometry=1, index=0):
    """Dimensionless decay rate from diagonalization."""
    volume, diagonal, link = finite_volume(h, cells, angular, geometry)
    off = -link / np.sqrt(volume[:-1] * volume[1:])
    return eigh_tridiagonal(diagonal / volume, off, eigvals_only=True,
                            select="i", select_range=(index, index))[0]


def dense_operator(h, cells):
    volume, diagonal, link = finite_volume(h, cells)
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    return volume, matrix


def bessel_rate(h):
    """Dimensionless decay rate from the Bessel condition."""
    beta = brentq(lambda b: b * j1(b) - h * j0(b), 1e-9, J_ZERO)
    return beta**2


def slow_mode_fraction(h):
    """Share of a uniform initial population in the slowest mode."""
    x = bessel_rate(h)
    return 4 * h**2 / (x * (x + h**2))


# Bessel root, bounds, angular modes and derivative against the operator
largest_error = 0.0
previous_offset = 0.0
for h in np.geomspace(0.01, 100.0, 9):
    x_num = numerical_rate(h)
    x_root = bessel_rate(h)
    largest_error = max(largest_error, abs(x_num / x_root - 1))
    offset = 1 / x_num - 1 / (2 * h)
    assert 1 / 8 < offset < 1 / J_ZERO**2
    assert offset > previous_offset
    previous_offset = offset
    assert numerical_rate(h, angular=1) > x_num
    assert numerical_rate(h, angular=2) > numerical_rate(h, angular=1)
    step = 0.01 * h
    slope = (numerical_rate(h + step) - numerical_rate(h - step)) / (2 * step)
    assert abs(slope / (2 * x_root / (x_root + h**2)) - 1) < 1e-3
assert largest_error < 1e-4

# The two limits and the first correction for slow surfaces
slow_ratio = numerical_rate(1e-3) / (2e-3)
fast_rate = numerical_rate(1e6)
first_correction = 1 / numerical_rate(0.01) - 1 / 0.02
assert abs(slow_ratio - 1) < 1e-3
assert abs(fast_rate / J_ZERO**2 - 1) < 1e-4
assert abs(first_correction - 1 / 8) < 1e-3

# Time evolution of a uniform start: late decay rate and mode fraction
for h in (0.2, 1.0, 10.0):
    volume, matrix = dense_operator(h, 150)
    half_step = expm(-0.5 * matrix / volume[:, None])
    density = half_step @ (half_step @ np.ones(150))
    count_early = 2 * volume @ density
    count_late = 2 * volume @ (half_step @ density)
    late_rate = np.log(count_early / count_late) / 0.5
    fraction = count_late * np.exp(1.5 * late_rate)
    assert abs(late_rate / bessel_rate(h) - 1) < 1e-3
    assert abs(fraction / slow_mode_fraction(h) - 1) < 1e-3

# Example inputs: rough typical values for a diamond nanowire (SI inside)
temperature = 300.0
radius = 200e-9
diffusion = 10e-4
velocity = 1e5 * 1e-2
bulk_lifetime = 10e-9
length = 5e-6
mass = 0.5 * const.m_e
light_mass, heavy_mass = 0.3 * const.m_e, 1.5 * const.m_e
pair_density = 1e16 * 1e6
binding = 0.080 * const.e
permittivity = 5.7 * const.epsilon_0
surface_charge = 1e10 * 1e4
thermal = const.k * temperature
time_unit = radius**2 / diffusion
PS = 1e12

h_example = velocity * radius / diffusion
x_example = bessel_rate(h_example)
tau_surface = time_unit / x_example
tau_coarse = time_unit / numerical_rate(h_example, 200)
tau_fine = time_unit / numerical_rate(h_example, 400)
assert abs(tau_fine / tau_coarse - 1) < 1e-4
assert abs(tau_fine / tau_surface - 1) < 1e-4
tau_angular = time_unit / numerical_rate(h_example, angular=1)
tau_radial = time_unit / numerical_rate(h_example, index=1)


# Kinetic ceiling: no carrier returns from a perfectly absorbing wall
def maxwell(u):
    return np.exp(-u * u / 2) / np.sqrt(2 * np.pi)


return_flat = quad(lambda u: u * maxwell(u), 0, np.inf)[0]
return_tilt = quad(lambda u: u * u * maxwell(u), 0, np.inf)[0]
net_flux = return_flat / return_tilt * 2 * return_tilt
assert abs(net_flux / (0.5 * np.sqrt(8 / np.pi)) - 1) < 1e-7


def mean_speed(m):
    return np.sqrt(8 * thermal / (np.pi * m))


ceiling = mean_speed(mass) / 2
free_path = 3 * diffusion / mean_speed(mass)

# Recombination at both wire ends: slab condition b*tan(b) = S*L/(2D)
h_end = velocity * length / (2 * diffusion)
b_end = brentq(lambda b: b * np.sin(b) - h_end * np.cos(b), 1e-9, np.pi / 2)
assert abs(numerical_rate(h_end, geometry=0) / b_end**2 - 1) < 1e-4
end_rate = b_end**2 * diffusion / (length / 2)**2
tau_bulk_too = 1 / (1 / tau_surface + 1 / bulk_lifetime)
tau_ends_too = 1 / (1 / tau_surface + end_rate)


# Free pairs against ground-state excitons: law of mass action
def state_density(m):
    scale = np.sqrt(2 * m * thermal) / const.hbar
    integral = quad(lambda q: q * q * np.exp(-q * q), 0, np.inf)[0]
    return scale**3 * integral / (2 * np.pi**2)


binding_factor = np.exp(binding / thermal)
mass_action = state_density(2 * mass) / state_density(mass)**2 * binding_factor
reduced = mass / 2
closed_form = (2 * np.pi * const.hbar**2 / (reduced * thermal))**1.5
assert abs(mass_action / (closed_form * binding_factor) - 1) < 1e-7
exciton_ratio = mass_action * pair_density
exciton_share = exciton_ratio / (1 + exciton_ratio)
occupation = pair_density / (2 * state_density(mass))

# Screening by equal electron and hole densities; small surface charge
screening = np.sqrt(permittivity * thermal / (2 * const.e**2 * pair_density))
ell = screening / radius
shape = ell * i0(1 / ell) / i1(1 / ell)
volume, matrix = dense_operator(0.0, 400)
source = np.zeros(400)
source[-1] = 1.0
potential = np.linalg.solve(matrix + np.diag(volume / ell**2), source)
assert abs((potential[-1] + 0.5 / 400) / shape - 1) < 1e-3
surface_potential = const.e * surface_charge / permittivity * radius * shape
density_factor = np.exp(const.e * surface_potential / thermal)
matching_charge = pair_density * radius / 2

print("GENERAL RESULTS")
print(f"first zero j of J0 = {J_ZERO:.4f}, j^2 = {J_ZERO**2:.4f}")
print(f"largest relative error, root against operator = {largest_error:.1e}")
print(f"operator rate / (2h) at h = 0.001: {slow_ratio:.5f}")
print(f"operator rate x at h = 1e6: {fast_rate:.4f}")
print(f"1/x - 1/(2h) at h = 0.01: {first_correction:.5f} (1/8 expected)")
print(f"slow-mode fraction for h to infinity = {4 / J_ZERO**2:.4f}")
print("EXAMPLE: diamond nanowire, rough typical inputs")
print(f"temperature = {temperature:.0f} K, radius R = {radius*1e9:.0f} nm")
print(f"D = {diffusion*1e4:.1f} cm2/s, S = {velocity*100:.1e} cm/s")
print(f"h = S R/D = {h_example:.4f}")
print(f"beta = {np.sqrt(x_example):.5f}, x = beta^2 = {x_example:.5f}")
print(f"R^2/D = {time_unit*PS:.2f} ps")
print(f"slow formula R/(2S) = {radius/(2*velocity)*PS:.2f} ps")
print(f"correction R^2/(8D) = {time_unit/8*PS:.3f} ps")
print(f"fast limit R^2/(j^2 D) = {time_unit/J_ZERO**2*PS:.3f} ps")
print(f"surface lifetime from root = {tau_surface*PS:.3f} ps")
print(f"surface lifetime from root = {tau_surface*1e9:.4f} ns")
print(f"slow-mode fraction = {slow_mode_fraction(h_example):.5f}")
print(f"lifetimes of two faster modes: angular {tau_angular*PS:.2f} ps, "
      f"radial {tau_radial*PS:.2f} ps")
print(f"operator lifetime, 200 cells = {tau_coarse*PS:.5f} ps")
print(f"operator lifetime, 400 cells = {tau_fine*PS:.5f} ps")
print(f"mesh shift = {(tau_fine-tau_coarse)*PS:.1e} ps")
print("TABLE: S (cm/s), h, beta, then lifetimes in ps:")
print("  root, R/(2S), lower bound, upper bound")
for s in (1e2, 1e3, 1e4, ceiling):
    h = s * radius / diffusion
    x = bessel_rate(h)
    slow = radius / (2 * s)
    low, high = slow + time_unit / 8, slow + time_unit / J_ZERO**2
    assert low < time_unit / x < high
    print(f"  {s*100:.2e} {h:8.4f} {np.sqrt(x):.4f} {time_unit/x*PS:9.3f} "
          f"{slow*PS:9.3f} {low*PS:9.3f} {high*PS:9.3f}")
print("NEGLECTED EFFECTS, for S of the example")
print(f"bulk lifetime {bulk_lifetime*1e9:.0f} ns included: "
      f"{tau_bulk_too*PS:.2f} ps")
print(f"both ends of a {length*1e6:.0f} um wire, same S, included: "
      f"{tau_ends_too*PS:.2f} ps")
print(f"mass = {mass/const.m_e:.1f} m_e, mean thermal speed = "
      f"{mean_speed(mass)*100:.2e} cm/s")
print(f"mean free path = {free_path*1e9:.1f} nm, over R = "
      f"{free_path/radius:.3f}")
print(f"kinetic ceiling of S = {ceiling*100:.2e} cm/s")
print(f"ceiling for mass {light_mass/const.m_e:.1f} m_e: "
      f"{mean_speed(light_mass)*50:.2e} cm/s")
print(f"ceiling for mass {heavy_mass/const.m_e:.1f} m_e: "
      f"{mean_speed(heavy_mass)*50:.2e} cm/s")
print(f"free pair density = {pair_density*1e-6:.1e} cm^-3")
print(f"exciton binding = {binding/const.e*1e3:.0f} meV, "
      f"kT = {thermal/const.e*1e3:.2f} meV")
print(f"share of pairs bound in the lowest exciton level = {exciton_share:.3f}")
print(f"density / band-edge state density (one valley) = {occupation:.1e}")
print(f"relative permittivity = {permittivity/const.epsilon_0:.1f}, "
      f"screening length = {screening*1e9:.1f} nm")
print(f"fixed surface charge = {surface_charge*1e-4:.1e} cm^-2 gives "
      f"{surface_potential*1e3:.2f} mV")
print(f"surface density factor from that potential = {density_factor:.3f}")
print(f"surface charge equal to all electrons = "
      f"{matching_charge*1e-4:.1e} cm^-2")
print("verified")
```

Running it gives:

```
GENERAL RESULTS
first zero j of J0 = 2.4048, j^2 = 5.7832
largest relative error, root against operator = 2.0e-06
operator rate / (2h) at h = 0.001: 0.99975
operator rate x at h = 1e6: 5.7832
1/x - 1/(2h) at h = 0.01: 0.12510 (1/8 expected)
slow-mode fraction for h to infinity = 0.6917
EXAMPLE: diamond nanowire, rough typical inputs
temperature = 300 K, radius R = 200 nm
D = 10.0 cm2/s, S = 1.0e+05 cm/s
h = S R/D = 0.2000
beta = 0.61697, x = beta^2 = 0.38066
R^2/D = 40.00 ps
slow formula R/(2S) = 100.00 ps
correction R^2/(8D) = 5.000 ps
fast limit R^2/(j^2 D) = 6.917 ps
surface lifetime from root = 105.081 ps
surface lifetime from root = 0.1051 ns
slow-mode fraction = 0.99921
lifetimes of two faster modes: angular 10.16 ps, radial 2.65 ps
operator lifetime, 200 cells = 105.08136 ps
operator lifetime, 400 cells = 105.08127 ps
mesh shift = -9.1e-05 ps
TABLE: S (cm/s), h, beta, then lifetimes in ps:
  root, R/(2S), lower bound, upper bound
  1.00e+04   0.0200 0.1995  1005.008  1000.000  1005.000  1006.917
  1.00e+05   0.2000 0.6170   105.081   100.000   105.000   106.917
  1.00e+06   2.0000 1.5994    15.636    10.000    15.000    16.917
  7.61e+06  15.2175 2.2530     7.880     1.314     6.314     8.231
NEGLECTED EFFECTS, for S of the example
bulk lifetime 10 ns included: 103.99 ps
both ends of a 5 um wire, same S, included: 102.83 ps
mass = 0.5 m_e, mean thermal speed = 1.52e+07 cm/s
mean free path = 19.7 nm, over R = 0.099
kinetic ceiling of S = 7.61e+06 cm/s
ceiling for mass 0.3 m_e: 9.82e+06 cm/s
ceiling for mass 1.5 m_e: 4.39e+06 cm/s
free pair density = 1.0e+16 cm^-3
exciton binding = 80 meV, kT = 25.85 meV
share of pairs bound in the lowest exciton level = 0.123
density / band-edge state density (one valley) = 1.1e-03
relative permittivity = 5.7, screening length = 20.2 nm
fixed surface charge = 1.0e+10 cm^-2 gives 6.76 mV
surface density factor from that potential = 1.299
surface charge equal to all electrons = 1.0e+11 cm^-2
verified
```
